\section*{Transverse Effective Charge under Compression: Lower in GaAs, Higher in SiC}

\section{Result}

Squeeze a polar crystal and its atoms share electrons more closely; it seems to follow that its bonds become less polar. If polarity is measured by the transverse effective charge $Z^*$, this conclusion is false as a general rule. In the local-density approximation, reducing the volume of the zinc-blende phase by 10\% gives
\begin{align}
\text{GaAs:}\quad & Z^*=2.39\,e\;\to\;2.12\,e, & \Delta Z^*&=-0.27\,e,\\
\text{SiC:}\quad & Z^*=2.70\,e\;\to\;2.78\,e, & \Delta Z^*&=+0.08\,e .
\end{align}
These are cation values at fixed plane-wave cutoff and fixed $k$ mesh. The GaAs values are not converged in the $k$ mesh: better sampling lowers the initial charge by about $0.2\,e$ and brings the change to about $-0.2\,e$. The SiC charges themselves move by about $0.03\,e$ with cutoff or mesh, but their change moves by only about $0.01\,e$ in the tests discussed below, and both signs persist. In a bond model, the sign depends on whether the covalent or the polar energy grows faster as the bond shortens, and on how polar the bond already is.

\section{What is calculated}

Let $p_z$ be the dipole of a primitive cell divided by $e$, and let $\tau_\kappa$ be the $z$ coordinate of sublattice $\kappa$. With the macroscopic electric field held at zero,
\begin{equation}
Z^*_\kappa=\frac{\partial p_z}{\partial \tau_\kappa}. \label{def}
\end{equation}
This is a dynamic charge: it counts the electrons that flow when an atom moves, as well as the charge the atom carries. In zinc blende each site has tetrahedral symmetry. Its twofold axes remove the off-diagonal elements of the charge tensor and its threefold axes make the diagonal elements equal, so one number suffices. Moving both sublattices together displaces a neutral cell rigidly and leaves its dipole unchanged, hence
\begin{equation}
Z^*_{\rm cation}+Z^*_{\rm anion}=0. \label{sum}
\end{equation}

\subsection{From dipole to force}

I use Rydberg units, with kinetic energy $-\nabla^2$ and $e^2=2$. Let a total macroscopic field add the energy $+\lambda z$ to each electron and $-\lambda Z_\kappa\tau_\kappa$ to each ion of valence $Z_\kappa$. At fixed $\lambda$ the energy $E$ per cell obeys $\partial E/\partial\lambda=-p_z$. The force on the sublattice is $F_\kappa=-\partial E/\partial\tau_\kappa$. Interchanging the two derivatives gives
\begin{equation}
\frac{\partial F_\kappa}{\partial\lambda}
=-\frac{\partial^2E}{\partial\lambda\,\partial\tau_\kappa}
=\frac{\partial p_z}{\partial\tau_\kappa}=Z^*_\kappa .
\end{equation}
The effective charge is therefore also the force per unit field. Plane waves do not move with the atoms, so the electronic force is the expectation value of $-\partial V_\kappa/\partial\tau_\kappa$, where $V_\kappa$ is the ionic pseudopotential. Let $u_{vk}$ be the cell-periodic part of an occupied orbital, normalized in the cell, $\delta u_{vk}$ its derivative with respect to $\lambda$, and $w_k$ the $k$-point weights, with $\sum_kw_k=1$. Then
\begin{equation}
Z^*_\kappa=Z_\kappa-4\sum_{k,v}w_k\,{\rm Re}
\left\langle u_{vk}\left|\frac{\partial V_\kappa}{\partial\tau_\kappa}\right|\delta u_{vk}\right\rangle .
\label{force}
\end{equation}
One factor of two is for spin; the other arises because both the bra and the ket respond. The ion--ion force does not depend on $\lambda$.

\subsection{The response to a field}

The coordinate $z$ is not periodic, but its action from occupied to empty states is well defined. Writing $\psi=e^{ik\cdot r}u$ and $\partial_k=\partial/\partial k_z$,
\begin{equation}
z\psi=-i(\partial_k e^{ik\cdot r})u
=-i\,\partial_k\psi+e^{ik\cdot r}\,i\,\partial_ku .
\end{equation}
Orbitals of different bands are orthogonal at every pair of wave vectors, so $\partial_k\psi$ of an occupied band has no overlap with an empty band. With $P_c$ the projector on empty states, $P_czu=iP_c\partial_ku$. Differentiating $Hu=\varepsilon u$ gives
\begin{equation}
(H-\varepsilon)\partial_ku=-\left(\frac{\partial H}{\partial k_z}-\frac{\partial\varepsilon}{\partial k_z}\right)u .
\end{equation}
Projection removes the last term, because $P_cu=0$:
\begin{equation}
(H-\varepsilon)P_c\partial_ku=-P_c\frac{\partial H}{\partial k_z}u .
\end{equation}
First-order perturbation theory then gives
\begin{align}
(H-\varepsilon)\delta u&=-P_c(z+\delta v)u, \label{response}\\
\delta n&=4\sum_{k,v}w_k\,{\rm Re}(u^*\delta u).
\end{align}
Here $\delta v$ is the Hartree and exchange--correlation potential produced by $\delta n$, and the two equations are solved self-consistently. The average Hartree field is left out of $\delta v$ because $\lambda$ already denotes the total macroscopic field. Only the empty-state part of $\delta u$ is needed: mixing occupied orbitals among themselves changes neither the density nor the force.

\subsection{A test by displacement}

Equation~(\ref{def}) can also be evaluated by really moving an atom. Replacing $z$ by $i\partial_k$, the summed electronic centre is $\bar z=\sum_v\langle u_v|i\partial_ku_v\rangle$, averaged over the Brillouin zone. To see that its change is the physical one, differentiate with respect to $\tau$ and integrate by parts in $k$. The boundary term vanishes in a periodic gauge, leaving
\begin{equation}
\frac{\partial\bar z}{\partial\tau}
=\sum_v i\left(\langle\partial_\tau u_v|\partial_ku_v\rangle
-\langle\partial_ku_v|\partial_\tau u_v\rangle\right)
=2\,{\rm Re}\sum_v\langle\partial_\tau u_v|i\partial_ku_v\rangle ,
\end{equation}
again averaged over $k$. This is the first-order change of $\langle z\rangle$; contributions between occupied bands cancel in the sum. With two electrons per orbital, displacing carbon by $h$ gives $Z^*_{\rm C}=4-2\Delta\bar z/h$.

For SiC at a cutoff of 20~Ry, with $h=0.05$ bohr and a new self-consistent density for the displaced crystal, this Berry-phase calculation gives $-2.573\,e$. The field response, with its violation of Eq.~(\ref{sum}) shared equally between the two atoms, gives $-2.602\,e$. The difference is $0.029\,e$, about 1\% of the charge, and lies within the $0.1\,e$ allowed for the different $k$ samplings.

\section{The two crystals}

The starting lattice constants are inputs, set to 0.565~nm for GaAs and 0.436~nm for SiC to represent room conditions roughly. At 90\% of the volume they become 0.5455 and 0.4210~nm. If the bulk modulus rises with pressure as $B_0+4P$, then $-V\,dP/dV=B_0+4P$, which integrates to
\begin{equation}
P=\frac{B_0}{4}\left[\left(\frac{V_0}{V}\right)^4-1\right].
\end{equation}
Rough moduli of 75 and 220~GPa give about 10~GPa for GaAs and 29~GPa for SiC. The comparison is thus made at equal relative volume, not at equal pressure.

A finite $k$ mesh violates Eq.~(\ref{sum}). The quoted charge is $(Z^*_{\rm cation}-Z^*_{\rm anion})/2$, which shares the violation equally between the atoms. The main runs use 32 points in the full zone for the density, 108 for the response, and cutoffs of 20~Ry for GaAs and 36~Ry for SiC. The mesh comparison uses 256 points, also refines the mesh for the density, and is made at lower cutoffs of 14 and 26~Ry.

\begin{center}
\begin{tabular}{lrr}
 & GaAs & SiC\\ \hline
change of $Z^*$ on compression ($e$) & $-0.272$ & $+0.083$\\
shift of this change, cutoff ($e$) & $-0.016$ & $+0.009$\\
shift of this change, $k$ mesh ($e$) & $+0.044$ & $-0.008$
\end{tabular}
\end{center}

In each compound the change exceeds the summed magnitudes of its two shifts, $0.060\,e$ and $0.016\,e$; this was tested. The absolute charge of GaAs is less settled. The denser mesh lowers it by $0.16\,e$, and the violation of Eq.~(\ref{sum}) at the starting volume falls from $-0.61\,e$ in the main run to $-0.12\,e$ in the denser, lower-cutoff run. If the mesh shifts simply add to the main results, GaAs starts near $2.2\,e$ and changes by about $-0.23\,e$, while SiC starts near $2.7\,e$ and changes by about $+0.08\,e$. In a Berry-phase calculation for SiC, raising the cutoff from 36 to 54~Ry raises the starting charge by about $0.03\,e$ and alters its change, about $+0.07\,e$ there, by only $-0.002\,e$. For GaAs at 14~Ry, a Berry-phase calculation with the anion displaced by 0.1~bohr and 36 strings of 12 points gives $2.04\,e\to1.86\,e$, a change of $-0.18\,e$; these values depend slightly on the mesh of strings, and 16 strings of 12 points give a change of $-0.17\,e$. The size of the GaAs change is thus uncertain by several hundredths of $e$, but the opposite signs remain.

\section{The general statement in a bond model}

Consider a cation of valence $z_c$ with four two-electron bonds of length $d$. In each bond the cation and anion orbitals have energies $+V_3$ and $-V_3$ and coupling $-V_2$, with $V_2,V_3>0$. Let
\begin{equation}
V_2\propto d^{-m},\qquad V_3\propto d^{-p},\qquad s=m-p,\qquad
\alpha=\frac{V_3}{\sqrt{V_2^2+V_3^2}} .
\end{equation}

\textbf{Statement.} For $0<\alpha<1$ and constant $s$,
\begin{align}
Z^*&=z_c-4+4\alpha+\tfrac43s\alpha(1-\alpha^2), \label{model}\\
\frac{dZ^*}{d\ln d}&=s\alpha(1-\alpha^2)
\left[4+\tfrac43s(1-3\alpha^2)\right]. \label{slope}
\end{align}
While the bracket is positive, compression lowers $Z^*$ if $s>0$ and raises it if $s<0$. The bracket is positive for every $\alpha$ in this range if $-3\le s\le 3/2$.

\textbf{Proof.} The lower bond orbital has energy $-\sqrt{V_2^2+V_3^2}$ and weights $(1-\alpha)/2$ on the cation and $(1+\alpha)/2$ on the anion. Place the anions at $d\,\mathbf n_i$ and move the cation by $h$ along $z$. Bond $i$ lengthens by $-hn_{iz}$, so its polarity changes by $\delta\alpha_i=-hn_{iz}\,d\alpha/dd$. Apart from the constant contribution of the fixed anion cores, the dipole is
\begin{equation}
p_z=z_ch-\sum_{i=1}^4\left[(1-\alpha_i)h+(1+\alpha_i)d\,n_{iz}\right].
\end{equation}
For a tetrahedron $\sum_in_{iz}=0$ and $\sum_in_{iz}^2=4/3$. To first order in $h$,
\begin{align}
\delta p_z&=z_ch-4(1-\alpha)h-d\sum_in_{iz}\,\delta\alpha_i\\
&=h\left[z_c-4+4\alpha+\frac43\frac{d\alpha}{d\ln d}\right].
\end{align}
Set $t=V_3/V_2\propto d^s$. Then $\alpha=t/\sqrt{1+t^2}$ and $1-\alpha^2=1/(1+t^2)$, so
\begin{equation}
\frac{d\alpha}{d\ln d}=s\frac{d\alpha}{d\ln t}
=s\frac{t}{(1+t^2)^{3/2}}=s\alpha(1-\alpha^2).
\end{equation}
This proves Eq.~(\ref{model}). Since the derivative of $\alpha(1-\alpha^2)$ with respect to $\alpha$ is $1-3\alpha^2$,
\begin{equation}
\frac{dZ^*}{d\ln d}=\left[4+\tfrac43s(1-3\alpha^2)\right]\frac{d\alpha}{d\ln d},
\end{equation}
which is Eq.~(\ref{slope}). Finally, $1-3\alpha^2$ lies between $-2$ and $1$, with both ends excluded. For $0\le s\le3/2$ the bracket therefore exceeds $4-8s/3\ge0$, or equals 4 when $s=0$. For $-3\le s<0$ it exceeds $4+4s/3\ge0$. This completes the proof.

Take $\alpha=0.5$ and $z_c=4$, so that $\alpha(1-\alpha^2)=0.375$. With $m=2$ and $p=0$, the slope is $0.75\,(4+0.667)=3.50\,e$. With $m=2$ and $p=3$, it is $-0.375\,(4-0.333)=-1.375\,e$. Finite differences of the dipole of four explicitly diagonalized bonds reproduce both values.

The intuitive argument takes the polar energy as fixed, $p=0$, and lets the covalent energy grow. Even that does not determine the sign of the change in $Z^*$. For $s=2$ the bracket vanishes at $\alpha^2=5/6$. Above $\alpha\simeq0.91$, compression lowers the static polarity $\alpha$ yet raises $Z^*$, because the charge that flows on displacement grows faster than the static charge falls. In the ionic limit $\alpha\to1$, $Z^*\to z_c$ and the slope vanishes. For $z_c=4$ and $\alpha\to0$, both $Z^*$ and its slope vanish, as they must for identical atoms. If $s$ itself varies with $d$, Eq.~(\ref{slope}) acquires the further term $(4/3)\alpha(1-\alpha^2)\,ds/d\ln d$, and the sign rule no longer suffices.

\section{Reading the crystals through the model}

Dividing the calculated changes by $\ln0.9=-0.105$ gives $dZ^*/d\ln V=+2.58\,e$ for GaAs and $-0.79\,e$ for SiC. Because $V\propto d^3$, the slopes in $\ln d$ are three times larger. Matching these slopes and the mean charges to Eqs.~(\ref{model}) and (\ref{slope}) gives $\alpha=0.41$, $s=3.6$ for GaAs and $\alpha=0.82$, $s=-1.5$ for SiC.

In this language, the polar energy of SiC grows faster on compression than its covalent energy. This is a translation of two numbers into two parameters, not a demonstrated mechanism. The GaAs value shows the need for caution: with $m=2$ it would require $p=-1.6$, a polar energy that falls on compression. Adding the $k$-mesh shifts to the GaAs charges changes the fit to $s=3.1$ and $p=-1.1$, so the numbers are rough but the difficulty remains. The four-bond model may be absorbing effects of the full band structure into $s$; that is a conjecture.

A static measure can be read from the calculated density by assigning each electron to the nearer type of atom. The resulting cation charge goes from 0.277 to $0.257\,e$ in GaAs and from 1.161 to $1.190\,e$ in SiC. These absolute values are not converged. At lower cutoffs of 14~Ry for GaAs and 20~Ry for SiC, with the density interpolated to a finer real-space grid, they shift by about $-0.3\,e$ in GaAs, enough to reverse the sign of the charge, and by $-0.06\,e$ in SiC. Nearly all of the GaAs shift comes from the grid: at 20~Ry, with the partition integrated on $40^3$ or $64^3$ points, grids that contain the planes bisecting the bonds, the charge is $-0.01\,e\to-0.05\,e$. The SiC shift comes almost entirely from the cutoff. With each of these settings the static charge moves in the same direction as $Z^*$ on compression, although its size is very different.

\section{Limits of the comparison}

The calculation describes perfect zinc-blende crystals with static nuclei. It says nothing about other phases, which both compounds adopt at sufficiently high pressure. If the mean slopes found on compression also hold for a slight expansion, thermal expansion over 300~K shifts $Z^*$ by roughly $+0.014\,e$ in GaAs and $-0.002\,e$ in SiC, and a lattice constant 1\% too large shifts it by roughly $+0.08\,e$ and $-0.02\,e$, respectively. No expanded crystal was calculated. These are shifts of the charge at one volume, not of its change on compression.

Two omissions have not been sized: the Ga $3d$ electrons are frozen in the core, and the exchange--correlation functional is approximate. The signs are therefore results at this level of theory, and the absolute charges should not be taken for measured ones. The numerical output below gives the charges from the main runs and their shifts with cutoff and $k$ mesh.

\section*{Calculated quantities}
\begin{verbatim}
Bond model, polarity 0.5, cation valence 4 (charges in e)
 m=2, p=0: Z* = 3.0000 e, dZ*/dln d = 3.5000 e
 m=2, p=3: Z* = 1.5000 e, dZ*/dln d = -1.3750 e
Test on SiC at 20 Ry, carbon displaced by 0.05 bohr
 Z*(C): field response -2.602 e, Berry phase -2.573 e
GaAs: a = 0.565 nm (rough), compressed a = 0.5455 nm, V/V0 = 0.9
 rough pressure 10 GPa (rough bulk modulus 75 GPa, its pressure slope 4)
 cutoff 20 Ry: Z* = 2.389 e -> 2.117 e, change -0.2718 e (-11.38 %)
 cutoff 14 -> 20 Ry shifts Z* by +0.0927 e, the change by -0.0158 e
 denser k mesh (108 -> 256 points) shifts Z* by -0.1646 e, the change by +0.0441 e
 sum-rule residue at V0: -0.6057 e (108 points), -0.1228 e (256 points, 14 Ry)
 static Voronoi cation charge: 0.277 e -> 0.257 e
 dZ*/dln V = +2.579 e; bond-model translation: alpha = 0.409, s = +3.567
 neglected: expansion over 300 K (rough 6e-06 /K) +0.0139 e; 1 % error in a +0.0774 e
SiC: a = 0.436 nm (rough), compressed a = 0.4210 nm, V/V0 = 0.9
 rough pressure 29 GPa (rough bulk modulus 220 GPa, its pressure slope 4)
 cutoff 36 Ry: Z* = 2.697 e -> 2.780 e, change +0.0833 e (+3.09 %)
 cutoff 26 -> 36 Ry shifts Z* by +0.0208 e, the change by +0.0088 e
 denser k mesh (108 -> 256 points) shifts Z* by -0.0261 e, the change by -0.0075 e
 sum-rule residue at V0: -0.1927 e (108 points), -0.0212 e (256 points, 26 Ry)
 static Voronoi cation charge: 1.161 e -> 1.190 e
 dZ*/dln V = -0.790 e; bond-model translation: alpha = 0.817, s = -1.465
 neglected: expansion over 300 K (rough 3e-06 /K) -0.0021 e; 1 % error in a -0.0237 e
\end{verbatim}
